# When does the conduction-band spike project above the p-side band edge?

In an abrupt N-p heterojunction the conduction band can form a spike at the interface. This page derives the bias range in which the top of the spike lies above the conduction band of the neutral p side. The result is

$$
V_t<V<V_{bi},\qquad V_t=V_{bi}-\frac{\Delta E_c}{q}\left(1+\frac{\varepsilon_1N_a}{\varepsilon_2N_d}\right).
$$

The derivation finds how the junction voltage divides between the two sides, then compares two band energies.

## Premises and conventions

**Geometry.** The interface is the plane $x=0$. The wide-gap N-type material, index 2, fills $x<0$. The narrow-gap p-type material, index 1, fills $x>0$. Each has uniform composition, a uniform permittivity $\varepsilon_2$ or $\varepsilon_1$, and uniform doping: $N_d$ donors on the N side, $N_a$ acceptors on the p side.

**Charge.** The depletion approximation holds with full ionization. The charge density is

- $+qN_d$ for $-x_2<x<0$,
- $-qN_a$ for $0<x<x_1$,
- zero elsewhere.

Here $q>0$ is the elementary charge. There is no sheet charge at the interface, and the field vanishes in both neutral regions.

**Band offset.** At the interface the conduction-band edge is higher on the N side by a fixed amount that does not depend on bias:

$$
\Delta E_c=E_{c2}(0^-)-E_{c1}(0^+)>0 .
$$

The electrostatic potential $\phi$ is continuous at $x=0$. Within each material the band edge follows $E_c(x)=\text{constant}-q\phi(x)$.

**Bias.** $V$ is positive in forward bias. The majority-carrier Fermi level of the neutral N side then lies $qV$ above that of the neutral p side. In each neutral region the distance from the band edge to this Fermi level is fixed by the doping. The built-in voltage $V_{bi}$ is the electrostatic potential of the neutral N side minus that of the neutral p side at $V=0$. We take $V<V_{bi}$.

We write $E_{c2}(-\infty)$ and $E_{c1}(\infty)$ for the conduction-band edges in the neutral N and p regions.

## Step 1: the total potential drop

Let $U$ be the potential of the neutral N side minus that of the neutral p side. Follow the band edge from the N side to the p side. It rises by $qU$ in total because of the potential, and it falls by $\Delta E_c$ at the interface:

$$
E_{c1}(\infty)-E_{c2}(-\infty)=qU-\Delta E_c .
$$

A forward bias $V$ raises the N-side Fermi level by $qV$ relative to the p-side one. The neutral band edges move with their Fermi levels, so the left-hand side decreases by $qV$. Since $\Delta E_c$ is fixed, $U$ decreases by $V$ from its equilibrium value:

$$
U=V_{bi}-V>0 .
$$

## Step 2: the electric field

Gauss's law in one dimension is $d(\varepsilon F)/dx=\rho$, where $F$ is the field along $+x$. We integrate from the depletion edges, where $F=0$:

$$
F(x)=\frac{qN_d}{\varepsilon_2}(x+x_2)\quad(-x_2<x<0),
$$

$$
F(x)=\frac{qN_a}{\varepsilon_1}(x_1-x)\quad(0<x<x_1).
$$

With no sheet charge, $\varepsilon F$ is continuous at $x=0$. Equating its two values there gives

$$
N_dx_2=N_ax_1 .
$$

The positive donor charge therefore balances the negative acceptor charge.

## Step 3: the drop on each side

The potential falls along the field, so each drop is the integral of $F$ over its own depletion layer:

$$
V_2=\int_{-x_2}^{0}F\,dx=\frac{qN_dx_2^2}{2\varepsilon_2},\qquad
V_1=\int_{0}^{x_1}F\,dx=\frac{qN_ax_1^2}{2\varepsilon_1}.
$$

Divide the second by the first and insert $x_1/x_2=N_d/N_a$:

$$
\frac{V_1}{V_2}=\frac{\varepsilon_2N_a}{\varepsilon_1N_d}\left(\frac{N_d}{N_a}\right)^2=\frac{\varepsilon_2N_d}{\varepsilon_1N_a}.
$$

It is convenient to define the ratio

$$
r=\frac{\varepsilon_1N_a}{\varepsilon_2N_d},\qquad\text{so that}\qquad V_2=rV_1 .
$$

Together with $V_1+V_2=V_{bi}-V$ this yields

$$
V_1=\frac{V_{bi}-V}{1+r}=(V_{bi}-V)\frac{\varepsilon_2N_d}{\varepsilon_1N_a+\varepsilon_2N_d},
$$

$$
V_2=\frac{r(V_{bi}-V)}{1+r}=(V_{bi}-V)\frac{\varepsilon_1N_a}{\varepsilon_1N_a+\varepsilon_2N_d}.
$$

The side with the smaller product $\varepsilon N$ takes the larger share of the voltage.

## Step 4: the band edge along the junction

The field is positive throughout the depletion region, so $\phi$ falls with $x$ and the electron energy $-q\phi$ rises. Starting from the neutral N side, the conduction-band edge has three sections.

1. It rises by $qV_2$ up to the interface. The spike top is therefore at
$$E_{c2}(0^-)=E_{c2}(-\infty)+qV_2 .$$
2. It drops abruptly by $\Delta E_c$:
$$E_{c1}(0^+)=E_{c2}(0^-)-\Delta E_c .$$
3. It rises again by $qV_1$ to the neutral p side:
$$E_{c1}(\infty)=E_{c2}(0^-)-\Delta E_c+qV_1 .$$

Let $P$ be the height of the spike top above the neutral p-side edge. The third relation gives

$$
P=E_{c2}(0^-)-E_{c1}(\infty)=\Delta E_c-qV_1 .
$$

The offset lifts the spike relative to the p side, and the band bending on the p side works against it.

## Step 5: the condition on the bias

The spike projects when $P>0$, which means $qV_1<\Delta E_c$. Insert $V_1$ from Step 3:

$$
\frac{V_{bi}-V}{1+r}<\frac{\Delta E_c}{q}.
$$

Since $1+r$ is positive, multiplying by it preserves the inequality. Solving for $V$ gives

$$
\boxed{\,V>V_t=V_{bi}-\frac{\Delta E_c}{q}\left(1+\frac{\varepsilon_1N_a}{\varepsilon_2N_d}\right)}
$$

within the range $V<V_{bi}$ set by the premises. Because $\Delta E_c>0$, $V_t$ lies below $V_{bi}$, so the range of projection is not empty.

The direction of the inequality follows from the voltage division. Forward bias reduces $V_1$ and exposes the spike. Reverse bias increases $V_1$ and raises the neutral p-side edge relative to the spike top.

## Step 6: the barrier for electrons

By Step 4 the band edge rises on each side of the interface and drops at the interface itself. Its highest value is therefore either the spike top or the neutral p-side edge. An electron that starts at the neutral N-side band edge and passes over the junction meets the barrier

$$
\Phi_N=\begin{cases}
qV_2, & V_t\le V<V_{bi},\\
q(V_{bi}-V)-\Delta E_c, & V\le V_t .
\end{cases}
$$

The second line is the band-edge difference from Step 1. The two lines differ by

$$
qV_2-\left[q(V_{bi}-V)-\Delta E_c\right]=\Delta E_c-qV_1=P ,
$$

so they agree at $V=V_t$, where $P=0$.

An electron at the neutral p-side band edge that moves towards the N side meets a barrier $P$ when $P>0$, and none when $P\le0$.

## Does the spike project at zero bias?

Let $\delta=E_{c1}(\infty)-E_{c2}(-\infty)$ at $V=0$. Step 1 gives $\delta=qV_{bi}-\Delta E_c$. Substituting this into $V_t$ gives

$$
qV_t=\delta-r\,\Delta E_c .
$$

The spike projects at equilibrium when $V_t<0$, that is, when

$$
r\,\Delta E_c>\delta .
$$

At fixed $\delta$ and $\Delta E_c$, a larger $r$ moves the threshold towards reverse bias. A larger ratio $N_a/N_d$ raises $r$ and so puts a larger share $r/(1+r)$ of the voltage on the N side.

## Numerical illustration: N-InP / p+ InGaAs

Consider N-type InP on p+ In$_y$Ga$_{1-y}$As with $y=$ 0.53, at 300 K. The dopings are $N_d=$ 5 × 10¹⁷ cm$^{-3}$ and $N_a=$ 10¹⁹ cm$^{-3}$.

For InP we use the compiled static relative permittivity 12.34 (Rakita 2019). The remaining parameters are assumed: a relative permittivity of 14 for the p side, $\Delta E_c=$ 0.25 eV and $V_{bi}=$ 1.0 V. The results below are those of this model junction.

The ratio and the threshold are

$$
r=\frac{\varepsilon_1N_a}{\varepsilon_2N_d},\qquad V_t=V_{bi}-\frac{\Delta E_c}{q}(1+r),
$$

with the values $r=$ 22.7 and $V_t=$ −4.92 V. The threshold is negative, so the spike projects at zero bias. The equilibrium criterion agrees: $r\,\Delta E_c=$ 5.67 eV exceeds $\delta=$ 0.750 eV.

The table follows the junction from forward bias through the threshold to a reverse bias of 8 V. All energies are in eV.

| $V$ (V) | $qV_1$ | $P=\Delta E_c-qV_1$ | $qV_2$ | barrier $\Phi_N$ |
|---|---|---|---|---|
| 0.50 | 0.021 | 0.229 | 0.479 | 0.479 |
| 0 | 0.042 | 0.208 | 0.958 | 0.958 |
| -4.92 | 0.250 | 0 | 5.673 | 5.673 |
| -8.00 | 0.380 | -0.130 | 8.620 | 8.750 |

In the last row $P$ is negative: the spike top lies below the neutral p-side edge, and that edge sets the barrier.

The depletion widths give a second route to the threshold. There the p-side drop equals $\Delta E_c/q$, so

$$
x_1=\sqrt{\frac{2\varepsilon_1\Delta E_c}{q^2N_a}},\qquad x_2=\frac{N_a}{N_d}x_1 .
$$

These widths are 6.22 nm and 124 nm. Integrating the field over the N-side layer gives $V_2=$ 5.67 V. Subtracting $\Delta E_c/q$ and this $V_2$ from $V_{bi}$ returns $V_t=$ −4.92 V, the threshold found above.